# Barrier-Top Frequency of a Hyperbolic-Cosine Channel and Source-Drain Tunnelling: verification in Python

```python
# Result under test: for an electron (mass m) in the channel potential
#   U(x) = U0 - B*(cosh(x/lam)-1)/(cosh(L/(2 lam))-1),  |x| <= L/2,
# the barrier-top frequency, defined by m w^2 = -U''(0), is (atomic units)
#   w = sqrt(B/(2m)) / (lam*sinh(L/(4 lam))) -> sqrt(2B/m)/lam * exp(-L/(4 lam)).
# B: end-to-top amplitude, lam: scale length, L: channel length.
# a = B/(cosh(L/(2 lam))-1); "depth" is energy below the barrier top.
# Program units: eV, nm, K; masses in electron masses.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

H2M = sc.hbar**2 / (sc.m_e * sc.e) * 1e18      # hbar^2/m_e in eV nm^2
KB = sc.k / sc.e                               # eV/K
L0, LAM, B, MASS, TEMP = 12.0, 3.0, 0.30, 0.19, 300.0


def hw_formula(L, mass=MASS):
    return np.sqrt(H2M * B / (2 * mass)) / (LAM * np.sinh(L / (4 * LAM)))


def hw_asymptote(L):
    return np.sqrt(2 * H2M * B / MASS) / LAM * np.exp(-L / (4 * LAM))


def solve_channel(L, n=4000):
    """Grid solution of lam^2 u'' = u, u(+-L/2)=1: returns u(0), u''(0)."""
    h = L / n
    bands = np.ones((3, n - 1))
    bands[1] = -2 - (h / LAM)**2
    rhs = np.zeros(n - 1)
    rhs[0] = rhs[-1] = -1
    u = solve_banded((1, 1), bands, rhs)
    c = n // 2 - 1
    return u[c], (u[c + 1] - 2 * u[c] + u[c - 1]) / h**2


def hw_grid(L):
    u0, curvature = solve_channel(L)
    return np.sqrt(H2M * B * curvature / (1 - u0) / MASS)


def a_of(L):
    return B / (np.cosh(L / (2 * LAM)) - 1)


def wkb_exponent(depth, L, alpha=0.0):
    """2*integral of the decay constant; alpha = nonparabolicity (1/eV)."""
    a = a_of(L)
    xt = LAM * np.arccosh(1 + depth / a)

    def decay(x):
        d = max(depth - a * (np.cosh(x / LAM) - 1), 0.0)
        return np.sqrt(2 * MASS * d * (1 - alpha * d) / H2M)
    return 4 * quad(decay, 0, xt, limit=300)[0]


def transmission(energy, L, floor, n):
    """Schroedinger transmission; energy from top, leads flat at -floor."""
    a = a_of(L)
    half = LAM * np.arccosh(1 + floor / a)
    h = 2 * half / n
    k_lead = np.sqrt(2 * MASS * (energy + floor) / H2M)
    psi = np.ones_like(energy, dtype=complex)
    dpsi = 1j * k_lead
    for x in half - h * (np.arange(n) + 0.5):
        k2 = 2 * MASS * (energy + a * (np.cosh(x / LAM) - 1)) / H2M
        k = np.sqrt(k2 + 1e-14 + 0j)
        c, s = np.cos(k * h), np.sin(k * h)
        psi, dpsi = c * psi - s / k * dpsi, k * s * psi + c * dpsi
    incoming = (psi + dpsi / (1j * k_lead)) / 2
    return 1 / np.abs(incoming)**2


# --- frequency, its slope and its limits, from the grid solution ---
for L in (3.0, 6.0, 12.0, 24.0, 48.0):
    assert abs(hw_grid(L) / hw_formula(L) - 1) < 1e-4
slope_grid = np.log(hw_grid(L0 + 0.1) / hw_grid(L0 - 0.1)) / 0.2
slope = -1 / (4 * LAM * np.tanh(L0 / (4 * LAM)))
assert abs(slope_grid / slope - 1) < 1e-3
slope_long = np.log(hw_grid(60.0) / hw_grid(48.0)) / 12.0
assert abs(slope_long * 4 * LAM + 1) < 1e-3
for L in (12.0, 24.0):
    correction = 1 / (1 - np.exp(-L / (2 * LAM)))
    assert abs(hw_grid(L) / hw_asymptote(L) / correction - 1) < 1e-4
assert abs(hw_grid(0.3) * 0.3 / np.sqrt(8 * H2M * B / MASS) - 1) < 1e-3
# Fixed amplitude A from the ends to the long-channel level
A = B / (1 - 1 / np.cosh(L0 / (2 * LAM)))
for L in (12.0, 48.0):
    fixed_a = np.sqrt(H2M * A * solve_channel(L)[1] / MASS)
    law = np.sqrt(H2M * A / MASS / np.cosh(L / (2 * LAM))) / LAM
    assert abs(fixed_a / law - 1) < 1e-4

# --- WKB exponent: small-depth series and long-channel growth ---
hw, a0 = hw_formula(L0), a_of(L0)
small = 0.05 * a0
drop = 1 - wkb_exponent(small, L0) * hw / (2 * np.pi * small)
assert abs(drop / (small / (16 * a0)) - 1) < 0.02
DEPTH = 0.10
growth = (wkb_exponent(DEPTH, 72.0) - wkb_exponent(DEPTH, 60.0)) / 12.0
growth_law = 2 * np.sqrt(2 * MASS * DEPTH / H2M)
assert abs(growth / growth_law - 1) < 0.01

# --- Schroedinger test; cosh continued to 5 eV so end kinks hardly reflect.
# Tolerance 0.2 in ln T covers higher WKB orders and residual reflection.
depths = np.array([0.02, 0.05, 0.10])
t_smooth = transmission(-depths, L0, 5.0, 4000)
for d, t in zip(depths, t_smooth):
    assert abs(np.log(t) + np.log1p(np.exp(wkb_exponent(d, L0)))) < 0.2

# --- thermal enhancement of the over-barrier flux ---
beta = 1 / (KB * TEMP)


def kappa_parabola(L):
    y = beta * hw_formula(L) / 2
    return y / np.sin(y)


kappa_quad = quad(lambda d: beta * np.exp(beta * d)
                  / (1 + np.exp(2 * np.pi * d / hw)), -1.0, 2.0,
                  points=[0.0], limit=300)[0]
assert abs(kappa_quad / kappa_parabola(L0) - 1) < 1e-6
energy = np.linspace(-B + 1e-6, 0.5, 1601)
t12 = transmission(energy, L0, B, 1500)
t24 = transmission(energy, 24.0, B, 2400)
assert t12.max() < 1 + 1e-6 and t24.max() < 1 + 1e-6
kappa12, kappa24 = [trapezoid(beta * t * np.exp(-beta * energy), energy)
                    for t in (t12, t24)]
FERMI = 0.05                                   # above contact band edge


def kappa_fermi(temperature):
    """Small-bias conductance per mode over its classical value."""
    b = 1 / (KB * temperature)
    z = b * (energy + B - FERMI)
    window = b / (4 * np.cosh(z / 2)**2)
    return trapezoid(t12 * window, energy) * (1 + np.exp(b * (B - FERMI)))


# --- drain bias ---
VD = 0.60
a_s, a_d = A, A + VD


def below_long_level(x):
    return (a_s * np.sinh((L0 / 2 - x) / LAM)
            + a_d * np.sinh((L0 / 2 + x) / LAM)) / np.sinh(L0 / LAM)


found = minimize_scalar(below_long_level, bounds=(-L0 / 2, L0 / 2),
                        method="bounded", options={"xatol": 1e-9})
step = 1e-3
curv = (below_long_level(found.x + step) - 2 * below_long_level(found.x)
        + below_long_level(found.x - step)) / step**2
hw_bias = np.sqrt(H2M * curv / MASS)
M = np.sqrt(2 * a_s * a_d * np.cosh(L0 / LAM) - a_s**2 - a_d**2)
M /= np.sinh(L0 / LAM)
assert abs(found.fun / M - 1) < 1e-6
assert abs(hw_bias / (np.sqrt(H2M * M / MASS) / LAM) - 1) < 1e-4

# --- two-dimensional body, thickness pi*lam, gates on both faces ---
nx, ny = 120, 96
hx, hy = L0 / nx, np.pi * LAM / ny


def second_difference(n, h):
    return diags([1, -2, 1], [-1, 0, 1], shape=(n - 1, n - 1)) / h**2


laplace = (kron(second_difference(nx, hx), identity(ny - 1))
           + kron(identity(nx - 1), second_difference(ny, hy))).tocsc()
source = np.zeros((nx - 1, ny - 1))
source[0] = source[-1] = -1 / hx**2
phi = spsolve(laplace, source.ravel()).reshape(nx - 1, ny - 1)
mid = phi[:, ny // 2 - 1]
c = nx // 2 - 1
curv2d = (mid[c + 1] - 2 * mid[c] + mid[c - 1]) / hx**2
odd = np.arange(1, 20, 2)
weights = 4 / np.pi * (-1.0)**((odd - 1) // 2) / odd
modes = weights / np.cosh(odd * L0 / (2 * LAM))
assert abs(mid[c] / modes.sum() - 1) < 3e-3
assert abs(curv2d / (modes * odd**2 / LAM**2).sum() - 1) < 3e-3
hw_2d = np.sqrt(H2M * B * curv2d / (1 - mid[c]) / MASS)

print(f"channel length L = {L0:.1f} nm, scale length = {LAM:.1f} nm")
print(f"end-to-top amplitude B = {B:.2f} eV, mass = {MASS:.2f} m_e")
print(f"temperature = {TEMP:.0f} K, kT = {KB*TEMP:.5f} eV")
print(f"hbar^2/m_e = {H2M:.6f} eV nm^2")
print(f"L/(4 lam) = {L0/(4*LAM):.3f}, sinh = {np.sinh(L0/(4*LAM)):.4f}")
print(f"curvature energy a = {a0:.4f} eV")
print(f"barrier-top quantum hbar*omega = {hw:.5f} eV")
print(f"barrier-top omega = {hw*sc.e/sc.hbar:.4e} rad/s")
print(f"crossover temperature = {hw/(2*np.pi*KB):.1f} K")
print("L(nm) | formula(eV) | grid(eV) | asymptote(eV) | formula/asymptote")
for L in (6.0, 9.0, 12.0, 18.0, 24.0, 36.0, 48.0):
    print(f"{L:4.0f} | {hw_formula(L):.6f} | {hw_grid(L):.6f} | "
          f"{hw_asymptote(L):.6f} | {hw_formula(L)/hw_asymptote(L):.4f}")
print(f"d ln(omega)/dL at 12 nm: formula {slope:.5f}, "
      f"grid {slope_grid:.5f} 1/nm")
print(f"mean slope 48-60 nm = {slope_long:.5f}; "
      f"-1/(4 lam) = {-1/(4*LAM):.5f} 1/nm")
print("WKB exponent at depth 0.10 eV (no unit):")
for L in (12.0, 24.0, 48.0):
    print(f"  L={L:.0f} nm: direct {wkb_exponent(DEPTH, L):.3f}, "
          f"parabola {2*np.pi*DEPTH/hw_formula(L):.3f}")
print(f"its growth 60-72 nm = {growth:.4f}, law {growth_law:.4f} 1/nm")
print("smoothly continued barrier, L=12 nm: depth(eV), T solved, T WKB")
for d, t in zip(depths, t_smooth):
    print(f"  {d:.2f}, {t:.4e}, {1/(1+np.exp(wkb_exponent(d, L0))):.4e}")
print("thermal enhancement at 300 K, flat contacts (no unit):")
print(f"  L=12 nm: solved {kappa12:.4f}, parabola {kappa_parabola(L0):.4f}")
print(f"  L=24 nm: solved {kappa24:.4f}, parabola {kappa_parabola(24.0):.4f}")
print(f"Fermi level above contact band edge = {FERMI:.2f} eV")
print(f"  enhancement with Fermi contacts, 300 K = {kappa_fermi(300):.4f}")
print(f"  enhancement with Fermi contacts, 77 K = {kappa_fermi(77):.3e}")
print(f"end amplitude to long-channel level A = {A:.4f} eV")
print(f"drain bias {VD:.2f} V: hbar*omega = {hw_bias:.5f} eV, "
      f"ratio {hw_bias/hw:.3f}")
print(f"  top at x = {found.x:.3f} nm, source barrier = {A-M:.4f} eV")
print(f"  top-to-drain band drop = {a_d-M:.4f} eV")
print(f"heavy valley mass 0.92 m_e: hbar*omega = {hw_formula(L0,0.92):.5f} eV")
print("nonparabolicity 0.5 1/eV, depth 0.10 eV, L=12 nm: exponent "
      f"{wkb_exponent(DEPTH, L0, 0.5):.3f}")
print(f"2D body {np.pi*LAM:.2f} nm thick: hbar*omega = {hw_2d:.5f} eV, "
      f"ratio {hw_2d/hw:.3f}")
print("tests ok")
```

Output:

```
channel length L = 12.0 nm, scale length = 3.0 nm
end-to-top amplitude B = 0.30 eV, mass = 0.19 m_e
temperature = 300 K, kT = 0.02585 eV
hbar^2/m_e = 0.076200 eV nm^2
L/(4 lam) = 1.000, sinh = 1.1752
curvature energy a = 0.1086 eV
barrier-top quantum hbar*omega = 0.06957 eV
barrier-top omega = 1.0569e+14 rad/s
crossover temperature = 128.5 K
L(nm) | formula(eV) | grid(eV) | asymptote(eV) | formula/asymptote
   6 | 0.156894 | 0.156894 | 0.099176 | 1.5820
   9 | 0.099423 | 0.099423 | 0.077238 | 1.2872
  12 | 0.069568 | 0.069568 | 0.060153 | 1.1565
  18 | 0.038396 | 0.038396 | 0.036485 | 1.0524
  24 | 0.022542 | 0.022542 | 0.022129 | 1.0187
  36 | 0.008161 | 0.008161 | 0.008141 | 1.0025
  48 | 0.002996 | 0.002996 | 0.002995 | 1.0003
d ln(omega)/dL at 12 nm: formula -0.10942, grid -0.10942 1/nm
mean slope 48-60 nm = -0.08336; -1/(4 lam) = -0.08333 1/nm
WKB exponent at depth 0.10 eV (no unit):
  L=12 nm: direct 8.585, parabola 9.032
  L=24 nm: direct 21.077, parabola 27.873
  L=48 nm: direct 53.348, parabola 209.729
its growth 60-72 nm = 1.4116, law 1.4124 1/nm
smoothly continued barrier, L=12 nm: depth(eV), T solved, T WKB
  0.02, 1.3212e-01, 1.4354e-01
  0.05, 1.1613e-02, 1.2177e-02
  0.10, 1.8090e-04, 1.8689e-04
thermal enhancement at 300 K, flat contacts (no unit):
  L=12 nm: solved 1.4239, parabola 1.3804
  L=24 nm: solved 1.0186, parabola 1.0324
Fermi level above contact band edge = 0.05 eV
  enhancement with Fermi contacts, 300 K = 1.4233
  enhancement with Fermi contacts, 77 K = 1.393e+08
end amplitude to long-channel level A = 0.4086 eV
drain bias 0.60 V: hbar*omega = 0.08684 eV, ratio 1.248
  top at x = -1.414 nm, source barrier = 0.2394 eV
  top-to-drain band drop = 0.8394 eV
heavy valley mass 0.92 m_e: hbar*omega = 0.03162 eV
nonparabolicity 0.5 1/eV, depth 0.10 eV, L=12 nm: exponent 8.419
2D body 9.42 nm thick: hbar*omega = 0.08029 eV, ratio 1.154
tests ok
```
